# Normal activation volume of oxidation from hydrostatic and equibiaxial tests: a numerical check

```python
"""
Result under test: the normal activation volume of an interface reaction is
    V_normal = T - B,
    T = -kT dln(k)/dP      (hydrostatic pressure P),
    B =  kT dln(k)/dsigma  (equibiaxial in-plane stress sigma, tension > 0),
provided the oxide's in-plane stress responds equally in both tests.
Otherwise T - B = N + (mu - lam)*F, where
    N   = volume conjugate to the common normal traction,
    F   = in-plane volume sum on the oxide side,
    lam = oxide in-plane stress / sigma in the biaxial test,
    mu  = oxide in-plane stress / (-P) in the hydrostatic test.
Stresses are in GPa, volumes in cubic angstrom (A3), energies in eV.
The model volumes are round parameters; elastic constants are rough values.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import root

GPA = 1e9 * 1e-30 / const.e          # eV per A3 for one GPa
K_B = const.k / const.e              # eV/K
TEMP = 800.0 + 273.15                # K
KT = K_B * TEMP                      # eV
KTV = KT / GPA                       # A3 GPa

# Elastic constants: cubic silicon and isotropic silica
C11, C12 = 166.0, 64.0
E_OX, NU_OX = 72.0, 0.17
C_SUB = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
lame = E_OX * NU_OX / ((1 + NU_OX) * (1 - 2 * NU_OX))
C_OX = np.full((3, 3), lame) + E_OX / (1 + NU_OX) * np.eye(3)
S_SUB = np.linalg.inv(C_SUB)

# Enthalpy surface: one reaction coordinate q and two strained regions
E_ACT = 2.0
OMEGA = (40.0, 45.0)                 # region volumes: substrate, oxide
VOL = (np.array([2.0, 1.0, 6.0]), np.array([0.5, 0.5, 3.0]))
SOFT = 0.3                           # fractional softening at q = 1
STIFF = (C_SUB * GPA, C_OX * GPA)


def gradient(x, stress):
    q = x[0]
    g = np.zeros(7)
    g[0] = 6 * E_ACT * q * (1 - q)
    for b in range(2):
        a = VOL[b] / OMEGA[b]
        d = x[1 + 3 * b:4 + 3 * b] - a * q
        cd = STIFF[b] @ d
        g[1 + 3 * b:4 + 3 * b] = OMEGA[b] * ((1 - SOFT * q) * cd - stress[b])
        g[0] -= OMEGA[b] * ((1 - SOFT * q) * a @ cd + 0.5 * SOFT * d @ cd)
    return g


def enthalpy(x, stress):
    q = x[0]
    g = E_ACT * q * q * (3 - 2 * q)
    for b in range(2):
        e = x[1 + 3 * b:4 + 3 * b]
        d = e - VOL[b] / OMEGA[b] * q
        g += OMEGA[b] * (0.5 * (1 - SOFT * q) * d @ STIFF[b] @ d
                         - stress[b] @ e)
    return g


def region_stress(load):
    """load = substrate xx, yy; oxide xx, yy; common normal traction."""
    sx, sy, fx, fy, n = load
    return np.array([[sx, sy, n], [fx, fy, n]]) * GPA


def stationary_points(load):
    stress = region_stress(load)
    points = []
    for q in (0.0, 1.0):
        start = np.concatenate(([q], VOL[0] / OMEGA[0] * q,
                                VOL[1] / OMEGA[1] * q))
        x = root(gradient, start, args=(stress,), tol=1e-13).x
        assert np.max(np.abs(gradient(x, stress))) < 1e-9
        points.append(x)
    return points


def barrier(load):
    low, top = stationary_points(load)
    stress = region_stress(load)
    return enthalpy(top, stress) - enthalpy(low, stress)


def rate(load, temp=TEMP):
    """Reaction constant relative to a stress-free attempt frequency."""
    return np.exp(-barrier(load) / (K_B * temp))


def slope(log_rate, step=0.01):
    """kT times the derivative of a log rate at zero stress, in A3."""
    return KTV * (log_rate(step) - log_rate(-step)) / (2 * step)


# The two stationary points must be a minimum and a first-order saddle
for point, negatives in zip(stationary_points(np.zeros(5)), (0, 1)):
    h = 1e-5
    hess = np.array([(gradient(point + h * u, np.zeros((2, 3)))
                      - gradient(point - h * u, np.zeros((2, 3)))) / (2 * h)
                     for u in np.eye(7)])
    eig = np.linalg.eigvalsh((hess + hess.T) / 2)
    assert np.sum(eig < 0) == negatives

# Activation volumes as strain jumps, checked at a finite uneven load
base = np.array([-0.10, 0.05, 0.03, -0.04, -0.08])
low, top = stationary_points(base)
jump = top - low
strain_volumes = np.array([OMEGA[0] * jump[1], OMEGA[0] * jump[2],
                           OMEGA[1] * jump[4], OMEGA[1] * jump[5],
                           OMEGA[0] * jump[3] + OMEGA[1] * jump[6]])
energy_volumes = np.array([
    -(barrier(base + 0.01 * u) - barrier(base - 0.01 * u)) / (0.02 * GPA)
    for u in np.eye(5)])
envelope_error = np.max(np.abs(strain_volumes - energy_volumes))
assert envelope_error < 1e-4


def bonded_oxide(inplane, normal):
    """Oxide in-plane stress from equal in-plane strain and traction."""
    strain = (S_SUB @ np.array([inplane, inplane, normal]))[0]
    ezz = (normal - 2 * C_OX[2, 0] * strain) / C_OX[2, 2]
    return (C_OX @ np.array([strain, strain, ezz]))[0]


lam, mu = bonded_oxide(1, 0), bonded_oxide(1, 1)
m_ox = E_OX / (1 - NU_OX)
s11, s12 = S_SUB[0, 0], S_SUB[0, 1]
assert abs(lam - m_ox * (s11 + s12)) < 1e-10
assert abs(mu - m_ox * (s11 + 2 * s12) - NU_OX / (1 - NU_OX)) < 1e-10


def make_load(inplane, normal, oxide="bonded"):
    if oxide == "bonded":
        film = bonded_oxide(inplane, normal)
    elif oxide == "relaxed":
        film = normal
    else:
        film = inplane               # both sides carry the same stress
    return np.array([inplane, inplane, film, film, normal])


# Direct calculations of the separate volume sums
N_direct = slope(lambda s: np.log(rate(np.array([0, 0, 0, 0, s]))))
S_direct = slope(lambda s: np.log(rate(np.array([s, s, 0, 0, 0]))))
F_direct = slope(lambda s: np.log(rate(np.array([0, 0, s, s, 0]))))

recovered = {}
for state, difference in (("equal", 0.0), ("bonded", mu - lam),
                          ("relaxed", 1.0)):
    trace = slope(lambda s: np.log(rate(make_load(s, s, state))))
    inplane = slope(lambda s: np.log(rate(make_load(s, 0, state))))
    recovered[state] = (trace, inplane, trace - inplane)
    assert abs(trace - inplane - N_direct - difference * F_direct) < 1e-3


# Finite-load estimate and its random error
def estimate(k0, kp, kb, pressure, biaxial):
    return (-KTV / pressure * np.log(kp / k0)
            - KTV / biaxial * np.log(kb / k0))


P = 0.100
k0 = rate(np.zeros(5))
kp = rate(make_load(-P, -P))
kb_minus = rate(make_load(-P, 0))
kb_plus = rate(make_load(P, 0))
T_finite = -KTV / P * np.log(kp / k0)
B_finite = -KTV / P * np.log(kb_minus / k0)
V_minus = estimate(k0, kp, kb_minus, P, -P)
V_plus = estimate(k0, kp, kb_plus, P, P)
V_ratio = KTV / P * np.log(kb_minus / kp)
V_rec = recovered["bonded"][2]
assert abs(V_minus - V_rec) < 0.05 and abs(V_plus - V_rec) < 0.05
assert abs(V_ratio - V_minus) < 1e-8

REL = 0.01
rng = np.random.default_rng(7)
noise = np.exp(REL * rng.standard_normal((3, 200000)))
spread = {}
for biaxial in (-P, P, -P / 2):
    kb = rate(make_load(biaxial, 0))
    sample = estimate(k0 * noise[0], kp * noise[1], kb * noise[2],
                      P, biaxial)
    formula = KTV * REL * np.sqrt(1 / P**2 + 1 / biaxial**2
                                  + (1 / P + 1 / biaxial)**2)
    spread[biaxial] = np.std(sample)
    assert abs(spread[biaxial] / formula - 1) < 0.01  # sampling error

# Raw growth rate: oxidant diffusion to a reacting interface
THICK, D_OVER_K = 5.0, 150.0         # nm
V_DIFF, V_SOL = 20.0, 5.0            # A3, isotropic in the oxide


def growth(load):
    k = rate(load) / k0
    mean = (load[2] + load[3] + load[4]) / 3
    diff = D_OVER_K * np.exp(mean * V_DIFF / KTV)
    surface = np.exp(mean * V_SOL / KTV)
    cells = 40
    dx = THICK / cells
    mat, rhs = np.zeros((cells + 1, cells + 1)), np.zeros(cells + 1)
    mat[0, 0], rhs[0] = 1, surface
    for i in range(1, cells):
        mat[i, i - 1:i + 2] = 1, -2, 1
    mat[cells, cells - 1] = -diff / dx
    mat[cells, cells] = diff / dx + k
    return k * np.linalg.solve(mat, rhs)[-1]


raw = (slope(lambda s: np.log(growth(make_load(s, s))))
       - slope(lambda s: np.log(growth(make_load(s, 0)))))
Da = THICK / D_OVER_K
m = (1 + 2 * (mu - lam)) / 3
raw_formula = (V_rec + Da * m * V_DIFF) / (1 + Da) + m * V_SOL
assert abs(raw - raw_formula) < 1e-3
sol_shift = m * V_SOL
diff_shift = raw - V_rec - sol_shift

# Sizes of other neglected effects
kp_hot = rate(make_load(-P, -P), TEMP + 1)
temp_shift = estimate(k0, kp_hot, kb_minus, P, -P) - V_minus
assert abs(temp_shift / (-E_ACT / (TEMP * P * GPA)) - 1) < 0.01
fug_shift = estimate(k0, 1.01 * kp, kb_minus, P, -P) - V_minus
strain_h = (S_SUB @ np.array([-P, -P, -P]))[0]
strain_b = (S_SUB @ np.array([-P, -P, 0]))[0]
area_shift = KTV * 2 * (strain_h - strain_b) / (-P)
s12_cubic = -C12 / ((C11 - C12) * (C11 + 2 * C12))
assert abs(area_shift - 2 * KTV * s12_cubic) < 1e-9

schmid = 0.0
vectors = [np.array(v) for v in itertools.product((-1, 0, 1), repeat=3)]
for n in (v for v in vectors if v @ v == 3):
    for d in (v for v in vectors if v @ v == 2 and v @ n == 0):
        schmid = max(schmid, abs(n[:2] @ d[:2]) / np.sqrt(6))

print(f"Temperature: {TEMP:.2f} K")
print(f"Thermal energy kT: {KT:.5f} eV")
print(f"kT in volume-pressure units: {KTV:.3f} A3 GPa")
print(f"Model barrier at zero load: {barrier(np.zeros(5)):.3f} eV")
print(f"Pressure and biaxial stress magnitude: {P*1000:.0f} MPa")
print(f"Silicon C11, C12 (rough): {C11:.0f}, {C12:.0f} GPa")
print(f"Oxide Young modulus (rough): {E_OX:.0f} GPa")
print(f"Oxide Poisson ratio (rough): {NU_OX:.2f}")
print(f"Substrate in-plane sum S: {S_direct:.3f} A3")
print(f"Oxide in-plane sum F: {F_direct:.3f} A3")
print(f"Normal volume N, direct: {N_direct:.3f} A3")
print(f"Largest strain-jump test error: {envelope_error:.1e} A3")
print(f"Bonded oxide lambda: {lam:.4f}")
print(f"Bonded oxide mu: {mu:.4f}")
print(f"Bonded oxide mu - lambda: {mu-lam:.4f}")
for state, values in recovered.items():
    print(f"Zero-load T, B, T-B, {state} oxide: "
          + ", ".join(f"{v:.3f}" for v in values) + " A3")
print(f"Rate ratio, hydrostatic/reference: {kp/k0:.5f}")
print(f"Rate ratio, biaxial compression/reference: {kb_minus/k0:.5f}")
print(f"Rate ratio, biaxial tension/reference: {kb_plus/k0:.5f}")
print(f"Rate ratio, biaxial compression/hydrostatic: {kb_minus/kp:.5f}")
print(f"T from finite load: {T_finite:.3f} A3")
print(f"B from finite compression: {B_finite:.3f} A3")
print(f"Normal volume, compression: {V_minus:.3f} A3")
print(f"Same result per mole: {V_minus*1e-24*const.N_A:.3f} cm3/mol")
print(f"Normal volume, tension: {V_plus:.3f} A3")
print(f"Finite-load shift, compression: {V_minus-V_rec:+.4f} A3")
print(f"Finite-load shift, tension: {V_plus-V_rec:+.4f} A3")
print(f"Assumed error of each rate: {REL*100:.1f} %")
print(f"Standard error, compression: {spread[-P]:.2f} A3")
print(f"Standard error, tension: {spread[P]:.2f} A3")
print(f"Standard error, half-size compression: {spread[-P/2]:.2f} A3")
print(f"Oxide thickness: {THICK:.1f} nm")
print(f"Diffusivity/reaction constant: {D_OVER_K:.0f} nm")
print(f"Damkohler number: {Da:.4f}")
print(f"Oxide diffusion volume: {V_DIFF:.1f} A3")
print(f"Oxidant solution volume: {V_SOL:.1f} A3")
print(f"Mean-stress factor m: {m:.4f}")
print(f"Raw growth-rate result: {raw:.3f} A3")
print(f"Solubility shift: {sol_shift:+.3f} A3")
print(f"Diffusion shift: {diff_shift:+.3f} A3")
print(f"Shift if hydrostatic run is 1 K hotter: {temp_shift:+.3f} A3")
print(f"Shift if its fugacity is 1 % higher: {fug_shift:+.3f} A3")
print(f"Area-strain correction: {area_shift:+.4f} A3")
print(f"Largest biaxial Schmid factor: {schmid:.4f}")
print(f"Largest resolved shear stress: {schmid*P*1000:.1f} MPa")
print("done: every assertion held")
```

Running it gives:

```
Temperature: 1073.15 K
Thermal energy kT: 0.09248 eV
kT in volume-pressure units: 14.816 A3 GPa
Model barrier at zero load: 2.000 eV
Pressure and biaxial stress magnitude: 100 MPa
Silicon C11, C12 (rough): 166, 64 GPa
Oxide Young modulus (rough): 72 GPa
Oxide Poisson ratio (rough): 0.17
Substrate in-plane sum S: 3.000 A3
Oxide in-plane sum F: 1.000 A3
Normal volume N, direct: 9.000 A3
Largest strain-jump test error: 2.1e-07 A3
Bonded oxide lambda: 0.4802
Bonded oxide mu: 0.4999
Bonded oxide mu - lambda: 0.0197
Zero-load T, B, T-B, equal oxide: 13.000, 4.000, 9.000 A3
Zero-load T, B, T-B, bonded oxide: 12.500, 3.480, 9.020 A3
Zero-load T, B, T-B, relaxed oxide: 13.000, 3.000, 10.000 A3
Rate ratio, hydrostatic/reference: 0.91919
Rate ratio, biaxial compression/reference: 0.97688
Rate ratio, biaxial tension/reference: 1.02386
Rate ratio, biaxial compression/hydrostatic: 1.06276
T from finite load: 12.485 A3
B from finite compression: 3.466 A3
Normal volume, compression: 9.019 A3
Same result per mole: 5.431 cm3/mol
Normal volume, tension: 8.991 A3
Finite-load shift, compression: -0.0011 A3
Finite-load shift, tension: -0.0290 A3
Assumed error of each rate: 1.0 %
Standard error, compression: 2.10 A3
Standard error, tension: 3.62 A3
Standard error, half-size compression: 3.62 A3
Oxide thickness: 5.0 nm
Diffusivity/reaction constant: 150 nm
Damkohler number: 0.0333
Oxide diffusion volume: 20.0 A3
Oxidant solution volume: 5.0 A3
Mean-stress factor m: 0.3465
Raw growth-rate result: 10.685 A3
Solubility shift: +1.732 A3
Diffusion shift: -0.067 A3
Shift if hydrostatic run is 1 K hotter: -2.995 A3
Shift if its fugacity is 1 % higher: -1.474 A3
Area-strain correction: -0.0632 A3
Largest biaxial Schmid factor: 0.4082
Largest resolved shear stress: 40.8 MPa
done: every assertion held
```
